# How a cascade in a rotating field responds to power and wavelength

**Student:** A rotating dipole wave of total power 10 PW and assumed wavelength 800 nm drives a cascade: leptons emit photons, photons create pairs, and the field accelerates the pairs. What happens to the particle energy and the growth rate if I (A) quadruple the power, (B) halve the wavelength, (C) halve the wavelength at fixed focal field, or (D) halve the power? I expect the growth rate to be proportional to the power.

**Lecturer:** First find the focal field, in SI units. Superpose plane waves of directions $\mathbf n$ with amplitude $a[\mathbf s-\mathbf n(\mathbf n\cdot\mathbf s)]$ per solid angle, where $\mathbf s=(\hat{\mathbf x}+i\hat{\mathbf y})/\sqrt2$. The bracket integrates to $(8\pi/3)\mathbf s$ and its squared modulus to $8\pi/3$. At the focus the magnetic field cancels, and the electric field rotates at frequency $\omega=2\pi c/\lambda$ with magnitude $E=(8\pi/3)a/\sqrt2$. The incoming far field is $\lambda/r$ times the amplitude per solid angle, so the power is $P=(\epsilon_0c/2)\lambda^2a^2(8\pi/3)$. Eliminating $a$ gives

$$\epsilon_0cE^2=\frac{8\pi P}{3\lambda^2},\qquad \mu\equiv\frac{E}{\alpha E_S}\propto\frac{\sqrt P}{\lambda}.$$

Here $E_S=m^2c^3/e\hbar$, with electron mass $m$, elementary charge $e$ and fine-structure constant $\alpha$. With intensity defined as $\epsilon_0cE^2$, $\mu=1$ corresponds to 2.5 × 10²⁵ W/cm². Our wave has $\mu$ = 0.727.

**Student:** The field accelerates a lepton along itself. Why should that produce hard photons?

**Lecturer:** Because the field turns. Set $\hbar=c=1$, so that $eE=\alpha\mu m^2$. Take a uniform, undepleted field and momenta in its plane of rotation. The components along and across the field obey

$$\dot p_\parallel=qE-\omega p_\perp,\qquad \dot p_\perp=\omega p_\parallel,$$

with $q=\pm e$ for leptons and $q=0$ for photons. For energy $\varepsilon$, the quantum parameter is $\chi=(E/mE_S)\sqrt{\varepsilon^2-p_\parallel^2}$.

Assume free flights with $\omega t\ll1$ and $m\ll|p_\perp|\ll|p_\parallel|$. We then drop $\omega p_\perp$ and put $\varepsilon=|p_\parallel|$ and $\chi=\alpha\mu|p_\perp|/m$. Assume also collinear emission and pair creation, with the unpolarised rates of a locally constant field $E\ll E_S$:

$$W=\frac{\alpha m^2}{\varepsilon}h(\chi).$$

For $\chi\gg1$, $h=b\chi^{2/3}$, with $b_e$ = 1.46 for emission and $b_\gamma$ = 0.380 for pair creation, and the distribution of energy fractions among the products is independent of $\chi$.

Acceleration for a time $t_*$ sets the scales $\varepsilon_*=eEt_*$ and $\chi_*=\alpha\mu\omega\varepsilon_*t_*/m$. Emission balances it when

$$\frac{\alpha m^2\chi_*^{2/3}}{\varepsilon_*}\,t_*=\frac{\chi_*^{2/3}}{\mu}=1.$$

Therefore

$$\chi_*=\mu^{3/2},\qquad \varepsilon_*=m\mu^{3/4}\sqrt{\frac m\omega},\qquad \frac1{t_*}=\alpha\mu^{1/4}\sqrt{m\omega}.$$

**Student:** That is one particle's clock. Why should it set the growth of a whole cascade?

**Lecturer:** Use $\tau=t/t_*$, $x=p_\parallel/\varepsilon_*$ and $y=p_\perp/(\omega\varepsilon_*t_*)$. Every particle then obeys

$$\frac{dx}{d\tau}=\frac qe,\qquad \frac{dy}{d\tau}=x,\qquad Wt_*=b\,\frac{|y|^{2/3}}{|x|}.$$

Neither $\mu$ nor $\omega$ remains, in these equations or in the energy fractions. If the particle number grows as $\exp(\Gamma t)$, then $\Gamma t_*$ is a pure number, and

$$\Gamma\propto\alpha\mu^{1/4}\sqrt{m\omega}.$$

That number cancels when we compare two settings.

**Student:** Give me the signs before any arithmetic.

**Lecturer:** In A the field doubles. Starting from rest, a lepton's energy builds up as $\mu t$ and its $\chi$ as $\mu^2\omega t^2$. It reaches each $\chi$ in half the time, with the same energy and the same emission rate, so it gets to a larger $\chi$ before emitting. But the required value rises as $\mu^{3/2}$, more slowly than the $\mu^2$ in the build-up. The flight therefore shortens, as $\mu^{-1/4}$. Growth speeds up a little, and the energy rises because the force gains more than the time loses. D reverses these signs.

In C the required $\chi$ is unchanged. Faster rotation delivers it sooner, so growth speeds up and the energy falls.

**Student:** Then the energy must fall in B too, since the frequency doubles there as well.

**Lecturer:** In B the focus also shrinks, and the field doubles. The factor $\mu^{3/4}$ outweighs $\omega^{-1/2}$. Substituting $\mu\propto\sqrt P/\lambda$ gives

$$\chi_*\propto P^{3/4}\lambda^{-3/2},\qquad \varepsilon_*\propto P^{3/8}\lambda^{-1/4},\qquad \Gamma\propto P^{1/8}\lambda^{-3/4}.$$

The predicted ratios of new to old values are:

| Change | $\chi_*$ | $\varepsilon_*$ | $\Gamma$ and $1/t_*$ |
|---|---|---|---|
| A: $4P$, $\lambda$ | 2.83 | 1.68 | 1.19 |
| B: $P$, $\lambda/2$ | 2.83 | 1.19 | 1.68 |
| C: $P/4$, $\lambda/2$ | 1 | 0.707 | 1.41 |
| D: $P/2$, $\lambda$ | 0.595 | 0.771 | 0.917 |

Quadrupling the power raises $\Gamma$ by 19 percent. In B the growth per optical cycle, proportional to $\Gamma/\omega$, falls to 0.841 of its old value.

**Student:** But our starting point has $\varepsilon_*$ = 231 MeV, $\omega t_*$ = 0.258 and $\chi_*$ = 0.620. You assumed $\chi\gg1$, and this is below one!

**Lecturer:** Then remove that premise and keep the others. The full emission function is

$$h_e(\chi)=\frac1{3\sqrt3\,\pi}\int_0^\infty\frac{5+7u+5u^2}{(1+u)^3}K_{2/3}\!\left(\frac{2u}{3\chi}\right)du,$$

where $K_{2/3}$ is a modified Bessel function. Start a lepton from rest and apply the simplified motion from $t=0$, so that $\varepsilon=\varepsilon_*\tau$ and $\chi=\chi_*\tau^2/2$. Define its emission time $t_e$ by $\int_0^{t_e}W\,dt=1$. Since $dt/t=d\chi/2\chi$, its quantum parameter $\chi_e$ at that moment solves $H(\chi_e)=\mu$, where

$$H(\chi)=\int_0^\chi\frac{h_e(\chi')}{2\chi'}d\chi'=\frac1{6\sqrt3\,\pi}\int_0^\infty\left[5\ln(1+u)-\frac{3u^2}{2(1+u)^2}\right]K_{2/3}\!\left(\frac{2u}{3\chi}\right)\frac{du}u.$$

The last form follows by integrating over $\chi'$ at fixed Bessel argument. The energy and time are

$$\varepsilon_e=m\sqrt{\frac{2m\chi_e}{\omega}},\qquad \frac1{t_e}=\alpha\mu\sqrt{\frac{m\omega}{2\chi_e}}.$$

For large $\mu$ we get $\chi_e=(4\mu/3b_e)^{3/2}$, which restores the three power laws. At our starting point, numerical solution gives $\chi_e$ = 1.28, $\varepsilon_e$ = 469 MeV and $\omega t_e$ = 0.524. The calculated ratios are:

| Change | $\chi_e$ | $\varepsilon_e$ | $1/t_e$ |
|---|---|---|---|
| A | 2.26 | 1.50 | 1.33 |
| B | 2.26 | 1.06 | 1.88 |
| C | 1 | 0.707 | 1.41 |
| D | 0.674 | 0.821 | 0.862 |

Every sign survives. In A, B and D, the quantum parameter and the energy respond less than predicted, and the inverse time responds more. The reason is the local exponent

$$\sigma=\frac{d\ln\chi_e}{d\ln\mu}=\frac{2\mu}{h_e(\chi_e)},$$

which is 1.15 instead of $3/2$. At fixed power, $\varepsilon_e$ varies locally as $\omega^{(\sigma-1)/2}$, so it still rises with frequency because $\sigma>1$.

**Student:** May I read the last column as the response of $\Gamma$?

**Lecturer:** No, because multiplication also requires the photons to convert. The full pair-creation function is

$$h_\gamma(\chi)=\frac1{3\sqrt3\,\pi}\int_0^\infty(9-\tanh^2w)\,K_{2/3}\!\left(\frac{8\cosh^2w}{3\chi}\right)dw.$$

At our $\chi_*$ it is a fraction 0.0064 of $b_\gamma\chi_*^{2/3}$. Doubling $\mu$ raises that fraction more than tenfold, to 0.13, whereas the scaling argument needs it to stay constant. The entries for $\Gamma$ in A, B and D are therefore results for $\mu\gg1$, and they are not established at our starting point.

**Student:** Does any prediction for $\Gamma$ survive without the premise $\chi\gg1$?

**Lecturer:** C does, provided $\omega t\ll1$ holds for the free flights of photons as well as leptons. With the simplified motion and the full rates,

$$Wt_*=\frac{h(\mu^{3/2}|y|)}{\mu|x|},$$

and the energy fractions depend on $\chi=\mu^{3/2}|y|$. The frequency is still absent, so $\Gamma t_*$ is a function of $\mu$ alone. Within the remaining premises, a growing cascade driven at half the wavelength with a quarter of the power keeps its distribution of $\chi$, has its energies multiplied by 0.707, and grows 1.41 times as fast. At our starting point, however, the lepton flight already has $\omega t_e$ = 0.524, rising to 0.741 in C. These phases are not small, so the entry for $\Gamma$ in C is not established there either.